# High-temperature partition sum of subbands in a triangular well

**Q.** Electrons at a semiconductor surface occupy subbands. Why should anyone want the sum of their Boltzmann factors, rather than the levels themselves?

**A.** Because the sum fixes the sheet density when the electrons are dilute. I use atomic units in the algebra, so $\hbar=1$. Let the motion along the surface be free with mass $m$, and let $\mu$ be the Fermi level measured from the band edge at the surface. With two spins, subband $n$ holds

$$2\int\frac{d^2k}{(2\pi)^2}\,e^{(\mu-E_n-k^2/2m)/kT}=\frac{m\,kT}{\pi}\,e^{\mu/kT}e^{-E_n/kT}.$$

The density is therefore proportional to $Z=\sum_n e^{-E_n/kT}$. The model for the normal motion is a constant force $F>0$ towards an impenetrable wall:

$$-\frac{1}{2m}\psi''+Fx\,\psi=E\psi,\qquad x>0,\qquad \psi(0)=0.$$

Set $x=\ell\xi$ with $\ell=(2mF)^{-1/3}$. Then $1/(2m\ell^2)$ and $F\ell$ are the same energy, $\varepsilon=(F^2/2m)^{1/3}$. With $E=a\varepsilon$ the equation becomes $-\psi''+\xi\psi=a\psi$. Its decaying solution is $\mathrm{Ai}(\xi-a)$, so the levels are $E_n=a_n\varepsilon$ with $\mathrm{Ai}(-a_n)=0$. Everything depends on one number, $t=\varepsilon/kT$:

$$Z(t)=\sum_n e^{-a_nt}.$$

High temperature means small $t$ at fixed $m$ and $F$.

**Q.** At high temperature I would replace the sum by the classical integral over phase space. What does that give?

**A.** One state occupies $2\pi$ of phase space, so

$$Z_{\rm cl}=\int_{-\infty}^{\infty}\frac{dp}{2\pi}e^{-p^2/2mkT}\int_0^\infty dx\,e^{-Fx/kT}
=\frac1\lambda\,\frac{kT}{F},\qquad \lambda=\sqrt{\frac{2\pi}{m\,kT}}.$$

Here $\lambda$ is the thermal wavelength and $kT/F$ is the classical thickness of the layer. In scaled quantities $kT/F=\ell/t$. Since $kT=1/(2m\ell^2t)$, also $\lambda=2\ell\sqrt{\pi t}$. Hence

$$Z_{\rm cl}=\frac{1}{2\sqrt\pi\,t^{3/2}}.$$

**Q.** To correct this you need all the $a_n$, and they have no closed formula. How can the sum be done?

**A.** By letting a function with poles at the levels do the counting. First, suppose $\mathrm{Ai}(-a)=0$ for some complex $a$. Then $\phi=\mathrm{Ai}(\xi-a)$ vanishes at the wall and decays. Multiplying its equation by $\phi^*$ and integrating by parts gives

$$a\int_0^\infty|\phi|^2d\xi=\int_0^\infty\left(|\phi'|^2+\xi|\phi|^2\right)d\xi>0,$$

so $a$ is real and positive. The zeros are simple, because a solution that vanishes together with its slope vanishes everywhere. It follows that

$$w(s)=\frac{\mathrm{Ai}'(s)}{\mathrm{Ai}(s)}$$

has poles at $s=-a_n$, each with residue 1, and no others. I claim that

$$Z(t)=\frac1{2\pi i}\int_C e^{st}w(s)\,ds,$$

where $C$ comes in from infinity along $\arg s=-3\pi/4$ and leaves along $\arg s=+3\pi/4$. It runs counterclockwise round the negative axis.

**Q.** The residue theorem needs a closed contour. What happens at the far end, where you must cross a line full of poles?

**A.** For that we need $\mathrm{Ai}$ at large argument. Start from $\mathrm{Ai}(s)=\frac1{2\pi}\int e^{i(k^3/3+sk)}dk$ for $s>0$ and shift the path to $k=v+i\sqrt s$. The end pieces vanish, since for $k=R+iy$ the integrand falls as $e^{-R^2y}$. The exponent becomes $iv^3/3-\sqrt s\,v^2-\tfrac23s^{3/2}$, so

$$\mathrm{Ai}(s)=\frac{e^{-2s^{3/2}/3}}{\pi}I(s),\qquad I(s)=\int_0^\infty e^{-\sqrt s\,v^2}\cos\frac{v^3}{3}\,dv.$$

Both sides are analytic wherever $\mathrm{Re}\sqrt s>0$, so this holds for $|\arg s|<\pi$. Expand the cosine in powers of $v^6$; its remainder is no larger than the first omitted term. Using

$$\int_0^\infty e^{-\sqrt s v^2}v^{6j}dv=\tfrac12\Gamma(3j+\tfrac12)\,s^{-1/4-3j/2},$$

we get $I=\frac{\sqrt\pi}{2}s^{-1/4}[1+O(s^{-3/2})]$, continued in powers of $s^{-3/2}$. The error bound is uniform in any sector $|\arg s|\le\theta<\pi$, because there $\mathrm{Re}\sqrt s\ge|s|^{1/2}\cos(\theta/2)$.

Now cross the negative axis. Put $s=-z$ with $|\arg z|\le\pi/4$, and use

$$\mathrm{Ai}(-z)=e^{i\pi/3}\mathrm{Ai}(ze^{i\pi/3})+e^{-i\pi/3}\mathrm{Ai}(ze^{-i\pi/3}).$$

This is true because all three functions solve the same second-order equation in $z$, and the two sides agree in value and slope at $z=0$. With $\zeta=\frac23z^{3/2}$, the two terms on the right are $e^{\mp i(\zeta-\pi/4)}/(2\sqrt\pi z^{1/4})$ to leading order. Their sum, and its derivative, give

$$\mathrm{Ai}(-z)\simeq\frac{\sin(\zeta+\pi/4)}{\sqrt\pi\,z^{1/4}},\qquad w(-z)\simeq-\sqrt z\,\cot(\zeta+\pi/4).$$

Cross along $\mathrm{Re}\,\zeta=(n+\frac14)\pi$, between two poles. If $y=\mathrm{Im}\,\zeta$, the sine has modulus $\cosh y$, at least half the larger exponential, so the small corrections stay small relative to it. The cotangent has modulus $|\tanh y|<1$. Thus $w=O(|s|^{1/2})$ on the crossing, while $|e^{st}|\le e^{-|s|t/\sqrt2}$. The crossing contributes nothing as $n\to\infty$, and the claim is proved.

**Q.** You have traded a sum for an integral. Why is the integral easier?

**A.** Because $C$ stays away from the poles, and there $w$ has a simple large-$s$ series. From the formula for $\mathrm{Ai}$,

$$w=-\sqrt s+\frac{I'(s)}{I(s)},$$

and the expansion of $I$ shows that the second term is $-1/(4s)$ times a series in $s^{-3/2}$. So we may write

$$w=-s^{1/2}+\frac{c_1}{s}+\frac{c_2}{s^{5/2}}+\frac{c_3}{s^4}+\cdots .$$

The coefficients follow from $\mathrm{Ai}''=s\,\mathrm{Ai}$, which gives $w'+w^2=s$. The series may be differentiated term by term: Cauchy's formula on a disc of radius proportional to $|s|$ bounds the derivative of the remainder. We have

$$w'=-\tfrac12s^{-1/2}-c_1s^{-2}-\tfrac52c_2s^{-7/2}+\cdots,$$
$$w^2=s-2c_1s^{-1/2}+(c_1^2-2c_2)s^{-2}+(2c_1c_2-2c_3)s^{-7/2}+\cdots .$$

Every power below $s$ must cancel in the sum:

$$-\tfrac12-2c_1=0\ \Rightarrow\ c_1=-\tfrac14,$$
$$-c_1+c_1^2-2c_2=0\ \Rightarrow\ c_2=\tfrac12\left(\tfrac14+\tfrac1{16}\right)=\tfrac5{32},$$
$$-\tfrac52c_2+2c_1c_2-2c_3=0\ \Rightarrow\ c_3=-\tfrac32c_2=-\tfrac{15}{64}.$$

**Q.** A series at large $s$ says nothing about small $s$, yet your contour passes through the origin.

**A.** It need not. There are no poles off the negative axis, so I replace the part of $C$ with $|s|<1/t$ by an arc of radius $1/t$. For small $t$ the whole contour then lies at large $|s|$. Put $s=u/t$. Each power needs

$$\frac1{2\pi i}\int_C e^uu^{-q}du=\frac1{\Gamma(q)} .$$

For $q<1$, fold the contour onto the negative axis, with $u=re^{\mp i\pi}$ below and above it. The integral becomes

$$\frac{e^{i\pi q}-e^{-i\pi q}}{2\pi i}\int_0^\infty e^{-r}r^{-q}dr=\frac{\sin\pi q}{\pi}\Gamma(1-q)=\frac1{\Gamma(q)}.$$

Both sides are analytic for all $q$ when the contour keeps its arc, so the result holds generally. A term $s^{-q}$ in $w$ therefore gives $t^{q-1}/\Gamma(q)$ in $Z$. The four terms are

$$-s^{1/2}\to-\frac{t^{-3/2}}{\Gamma(-\frac12)}=\frac{t^{-3/2}}{2\sqrt\pi},\qquad -\frac1{4s}\to-\frac14,$$
$$\frac5{32}s^{-5/2}\to\frac5{32}\,\frac{4}{3\sqrt\pi}t^{3/2}=\frac{5t^{3/2}}{24\sqrt\pi},\qquad -\frac{15}{64}s^{-4}\to-\frac{15}{64}\,\frac{t^3}{6}=-\frac{5t^3}{128}.$$

What remains of $w$ is bounded by a constant times $|s|^{-11/2}$. Under $s=u/t$ it contributes at most a constant times $t^{11/2-1}=t^{9/2}$. Hence, as $t\to0$,

$$Z(t)=Z_{\rm cl}(t)-\frac14+\frac{5t^{3/2}}{24\sqrt\pi}-\frac{5t^3}{128}+O(t^{9/2}).$$

**Q.** So is the difference from the classical value exactly one quarter or not?

**A.** The constant term is exactly $-1/4$, whatever $m$, $F$ and $T$ are. The whole difference tends to $-1/4$ and equals it only in the limit. Direct summation over the zeros shows the approach: $Z-Z_{\rm cl}$ is $-0.24632$ at $t=0.1$, $-0.24869$ at $t=0.05$ and $-0.24967$ at $t=0.02$. The last value can be read against the next term, $5(0.02)^{3/2}/(24\sqrt\pi)=0.00033$, which accounts for the gap to $-0.25$.

**Q.** Where does the missing quarter come from: the wall, the electric field, or the discreteness of the levels?

**A.** From the wall. Look at where the density is missing. Without the field, the thermal density on a full line is $1/(2\sqrt{\pi t})$ in units of $1/\ell$. The condition $\psi(0)=0$ is met by subtracting an image source at $-\xi$, a distance $2\xi$ away. The free thermal kernel over a distance $d$ carries the factor $e^{-d^2/4t}$, so the density becomes

$$\frac{1}{2\sqrt{\pi t}}\left(1-e^{-\xi^2/t}\right).$$

The subtracted part integrates to

$$\frac1{2\sqrt{\pi t}}\int_0^\infty e^{-\xi^2/t}d\xi=\frac1{2\sqrt{\pi t}}\,\frac{\sqrt{\pi t}}2=\frac14 .$$

It occupies a depth of order $\sqrt t$. Over that depth the potential changes the exponent $t\xi$ by only about $t^{3/2}$, which is why the field does not enter the constant. This is a leading-order picture; the contour calculation is the proof. The picture was tested by summing the squared wave functions at $t=0.05$, for $\xi=0.05$, $0.1$, $0.2$, $0.4$ and $1$. The density differs from $e^{-t\xi}$ times the image form by less than 1.2% of the latter at each point.

**Q.** Then a different wall should give a different constant. Does it?

**A.** Take zero slope at the wall instead, $\psi'(0)=0$. The levels are now the zeros of $\mathrm{Ai}'(-a)$, and the counting function is

$$\frac{\mathrm{Ai}''}{\mathrm{Ai}'}=\frac{s\,\mathrm{Ai}}{\mathrm{Ai}'}=\frac sw=\frac{-\sqrt s}{1+\frac14s^{-3/2}+\cdots}=-\sqrt s+\frac1{4s}+\cdots .$$

The far crossings are now placed at $\mathrm{Re}\,\zeta=(n-\frac14)\pi$, where the tangent that replaces the cotangent is bounded in the same way. The constant is $+1/4$. Direct summation at $t=0.02$ gives $+0.24954$.

This settles the role of the field too. In the symmetric well $F|x|$ on the whole line, odd states vanish at the centre and even states have zero slope there. The full sum is the two sums together, and the quarters cancel. What is left is $2Z_{\rm cl}$, the classical value for that well, with corrections that start at $t^{3/2}$. The levels are just as discrete and the force just as strong, but there is no wall and no constant.

**Q.** A pure number is hard to picture. What has the wall done to the layer?

**A.** Write the first two terms with lengths:

$$Z\simeq\frac{1}{\lambda}\left(\frac{kT}{F}-\frac\lambda4\right).$$

The wall takes a quarter of a thermal wavelength from the classical thickness. The fraction lost is

$$\frac{\lambda F}{4kT}=\frac{\sqrt\pi}{2}\,t^{3/2},$$

which falls as $T^{-3/2}$ at fixed field and mass. So the classical result is recovered in relative terms, although the missing quarter never goes away.

**Q.** Give me numbers for a surface one could name.

**A.** Take lightly doped p-type CdTe with a dilute inversion layer at its surface. Its conduction band has a single isotropic valley, so one mass serves for all directions. Rough typical values are a mass of 0.1 electron masses, a gap of 1.5 eV and a relative permittivity of 10. I choose a surface field of 0.01 MV/cm, which is a force of $10^{-3}$ eV/nm, and 300 K.

The energy scale is $\varepsilon=0.00725$ eV and $kT=0.02585$ eV, so $t=0.280$. The lowest levels lie at 0.017, 0.030 and 0.040 eV. The classical thickness is $kT/F=25.85$ nm and the thermal wavelength is 13.61 nm. Then

$$Z_{\rm cl}=\frac{25.85}{13.61}=1.900,\qquad Z_{\rm cl}-\tfrac14=1.650,$$

against a direct sum of 1.666. The two-term formula is 1.0% below the sum. The third term brings it to 1.667. A separate diagonalization of the Hamiltonian on a grid gives 1.667, which differs from the direct sum only by the error of the grid.

The removed layer is $\lambda/4=3.4$ nm, or 34 Å. At a fixed Fermi level relative to the surface band edge, the density is $1.666/1.900=0.877$ of the classical one. To restore the classical density at the same field and temperature, the Fermi level would have to rise by $kT\ln(Z_{\rm cl}/Z)=0.0034$ eV.

**Q.** When does the formula break down?

**A.** When $t$ is no longer small. Keep the field and mass and cool to 77 K, so that $t=1.09$. The direct sum is 0.0925, but the two-term formula gives $-0.003$, which is impossible for a sum of positive terms. In fact $Z_{\rm cl}=\frac14$ at $t=(2/\sqrt\pi)^{2/3}=1.08$, and beyond that point the two-term formula is negative. Three terms give 0.131 and four give 0.080, so neither is accurate.

In this regime one should sum levels from the bottom. The lowest alone gives $e^{-2.338\times1.093}=0.078$, or 84% of the total. At 150 K, where $t=0.56$, four terms give 0.464 against 0.465.

A stronger field does the same damage as cooling, because $t\propto F^{2/3}$ at fixed temperature and mass. At 0.1 MV/cm and 300 K the example would have $t=0.280\times10^{2/3}=1.30$, and the two-term formula would be useless.

**Q.** A real interface is not a hard wall under a straight ramp. Does the quarter survive there?

**A.** Only in part. Effects that act within a thermal wavelength of the wall change it; smooth changes of the potential or the band mostly change $Z_{\rm cl}$ and leave it nearly alone. I size the neglected effects one at a time, as changes of $Z$ itself, with surface field and temperature fixed. For the insulator I assume a generic one: a flat 2 eV barrier, mass 0.3, permittivity 4 and thickness 10 nm.

- Penetration into the insulator: $+0.05$.
- The image potential at the dielectric step, with the insulator treated as infinitely thick: $-0.07$. A metal gate behind only 10 nm of insulator would attract the electrons and can reverse this sign.
- Curvature of the depletion potential, for $2.7\times10^{14}$ acceptors per cm³: $+0.025$.
- The field of the inversion charge itself: at most $+0.027$.
- Nonparabolicity of the band, taken as a factor 1.053 on the classical density: $+0.10$. With the wall and the subbands included, the change of $Z$ is $+0.094$.

The first has a simple reading. Matching to the decaying wave in the insulator makes the inner wave function extrapolate to zero at a depth $b=0.76$ nm behind the wall. The well then effectively starts at $-b$, and every level drops by about $Fb$. The change is roughly $Z(e^{Fb/kT}-1)=1.666\times0.0297=0.049$, as found from the matched wave functions.

These are changes of $Z$, not of the deficit $Z-Z_{\rm cl}$, which is $-0.233$ in the plain model. Curvature and the inversion-charge field shift the classical value by the same amount and leave the deficit at $-0.233$ to $-0.234$; nonparabolicity, the largest item, moves it only to $-0.240$. Penetration reduces its size by about 0.05, and the image potential of the thick insulator, included in both $Z$ and $Z_{\rm cl}$, moves it to $-0.14$. The items were not computed together, so their sum is not a prediction.

**Q.** And is the rest of the model sound at this operating point?

**A.** Mostly. With a rough hole mass of 0.6, the doping puts the surface band edge 0.20 eV above the Fermi level. The sheet density is then about $8\times10^8$ cm⁻², and Fermi statistics change it by less than 0.01%. This value uses the depletion approximation; keeping the mobile charge in Poisson's equation gives about $7\times10^8$ cm⁻². It is also sensitive to the rough inputs: a permittivity of 10.4 nearly doubles it. Its charge supplies only 1.4% of the surface field, so the layer is dilute, even though the band bending is close to the usual threshold of strong inversion, twice the bulk Fermi potential. The band bending is 1.02 eV, less than the gap, so an electron crossing the depletion layer cannot gain enough energy to create a pair. Elastic tunnelling between the bands is ruled out as well, because the conduction band edge at the surface stays above the valence band edge in the bulk. Tunnelling through the insulator carries an exponent of about 79 and is negligible here.

The weak point is scattering. For a rough mobility of 1000 cm²/Vs, the collision broadening is 0.012 eV, while the two lowest levels are 0.013 eV apart. The subbands would hardly be resolved one by one, and the model does not say how that blurring alters $Z$. Charge trapped at the interface is also left out and has not been sized.

The example is also far from a scaled transistor in strong inversion. Fields there are roughly 0.1 to 1 MV/cm and the electrons may be degenerate, so both the expansion and the Boltzmann sum can fail. The $\lambda/4$ correction is a guide for dilute electrons in weak fields, with $t$ well below 1, and the effects listed above must be added before it is used for a device density. The numerical output below gives the full set of values.

## Table of computed values

```
Universal checks (dimensionless)
t=0.02: Z=99.48590, Z-Z_cl=-0.249668
t=0.05: Z=24.98263, Z-Z_cl=-0.248691
t=0.1: Z=8.67430, Z-Z_cl=-0.246322
zero-slope wall, t=0.02: Z-Z_cl = 0.249535
c_0..c_3 = -1, -1/4, 5/32, -15/64
first three a_n = [2.3381 4.0879 5.5206]
Example inputs (rough, CdTe)
electron mass 0.1 m_e, hole mass 0.6 m_e, gap 1.5 eV
permittivity 10.0, acceptors 2.7e+14 cm^-3
surface field 0.01 MV/cm, temperature 300 K
insulator: barrier 2.0 eV, mass 0.3 m_e, permittivity 4.0, 10.0 nm
mobility 1000 cm^2/Vs
Example results
kT = 0.02585 eV, eps = 0.00725 eV, t = 0.2804
lowest three levels = [0.01695 0.02964 0.04002] eV
ell = 7.249 nm, classical thickness kT/F = 25.85 nm
thermal wavelength = 13.609 nm
removed layer lambda/4 = 3.402 nm = 34.02 angstrom
Z_cl = 1.89966, Z exact = 1.66628, Z by grid = 1.66660
Z with 2, 3, 4 terms = 1.64966, 1.66711, 1.66625
density ratio Z/Z_cl = 0.8771
equivalent energy shift kT ln(Z_cl/Z) = 0.00339 eV
Temperature table: T (K), t, Z exact, 2 terms, 3 terms, 4 terms
  77 1.0926 0.0925 -0.0030 0.1312 0.0803
 150 0.5608 0.4648 0.4216 0.4710 0.4641
 300 0.2804 1.6663 1.6497 1.6671 1.6662
 400 0.2103 2.6857 2.6747 2.6860 2.6857
Neglected effects, as changes of Z (compare 0.25)
penetration, length 0.756 nm: +0.0489
image potential 0.01543 eV nm / x: -0.0720
depletion curvature, width 2047 nm: +0.0250
inversion charge field, upper bound: +0.0265
nonparabolicity, density factor 1.0530: +0.1006
Other checks of the regime
band bending = 1.023 eV, surface band edge above Fermi level = 0.201 eV
areal density = 7.66e+08 cm^-2, own field share = 0.0139
1 - Fermi/Boltzmann density = 5.9e-05
collision broadening = 0.0116 eV, spacing = 0.0127 eV
interband tunnelling exponent = 2806
insulator leakage exponent = 79.4
```
